# Metal–ligand hopping and ligand splitting in an octahedral cluster: verification in Python

```python
"""Octahedral cluster: five metal d orbitals and 18 ligand p orbitals.
Result under test: each d orbital couples to one normalized ligand orbital L,
  V_eg = sqrt(3) pd_sigma,  V_t2g = 2 pd_pi,
and hopping between adjacent ligands gives L the energies
  e_p + T_pp (eg),  e_p - T_pp (t2g),  T_pp = pp_sigma - pp_pi.
Bond integrals refer to a bond vector u from the first atom to the second:
for u = +z, pd_sigma = <p_z|H|d_z2>, pd_pi = <p_x|H|d_xz>,
pp_sigma = <p_z|H|p_z>, pp_pi = <p_x|H|p_x>.
A d orbital is r.Q.r with Q symmetric, traceless, tr(Q Q) = 1.
Order of d orbitals: xy, yz, z2, xz, x2-y2.
"""
import numpy as np
from pyscf import gto

X, Y, Z = np.eye(3)


def sym(a, b):
    return (np.outer(a, b) + np.outer(b, a)) / np.sqrt(2)


Q_D = [sym(X, Y), sym(Y, Z), np.diag([-1, -1, 2]) / np.sqrt(6),
       sym(X, Z), np.diag([1, -1, 0]) / np.sqrt(2)]
EG, T2G = [2, 4], [0, 1, 3]
SITES = [X, -X, Y, -Y, Z, -Z]


def pd_block(u, sigma, pi):
    """3 x 5 matrix <p_a|H|d_Q>, u = unit vector from p atom to d atom."""
    cols = []
    for q in Q_D:
        axial = u @ q @ u
        cols.append(np.sqrt(1.5) * sigma * axial * u
                    + np.sqrt(2) * pi * (q @ u - axial * u))
    return np.array(cols).T


def pp_block(u, sigma, pi):
    return sigma * np.outer(u, u) + pi * (np.eye(3) - np.outer(u, u))


# Normalized ligand orbitals L, one column for each d orbital
L = np.zeros((18, 5))
for k, q in enumerate(Q_D):
    for i, n in enumerate(SITES):
        vec = -n * (n @ q @ n) if k in EG else -q @ n
        L[3 * i:3 * i + 3, k] = vec / np.sqrt(2)
assert np.allclose(L.T @ L, np.eye(5), atol=1e-13)

# ---- Tests with integrals between real Gaussian orbitals ----
BASIS = {'Ti': [[2, [0.4, 1.0]]], 'O': [[1, [0.25, 1.0]]]}
R = 3.7  # metal-ligand distance in bohr


def molecule(atoms):
    return gto.M(atom=[(s, tuple(float(c) for c in r)) for s, r in atoms],
                 basis=BASIS, unit='Bohr', spin=0, verbose=0)


def kinetic(atoms):
    return molecule(atoms).intor('int1e_kin')


def pp_integrals(distance):
    k = kinetic([('O', 0 * Z), ('O', distance * Z)])
    return k[2, 5], k[0, 3]


bond = kinetic([('Ti', R * Z), ('O', 0 * Z)])
g_sigma, g_pi = bond[7, 2], bond[5, 3]
pp_s, pp_p = pp_integrals(np.sqrt(2) * R)
trans_s, trans_p = pp_integrals(2 * R)

# Bond formulas in a general direction
u_gen = np.array([0.48, -0.60, 0.64])
u_gen /= np.linalg.norm(u_gen)
tilted = kinetic([('Ti', R * u_gen), ('O', 0 * Z)])[5:, :5]
err_pd = np.max(np.abs(tilted - pd_block(u_gen, g_sigma, g_pi)))
tilted_pp = kinetic([('O', 0 * Z), ('O', np.sqrt(2) * R * u_gen)])[:3, 3:]
err_pp = np.max(np.abs(tilted_pp - pp_block(u_gen, pp_s, pp_p)))
assert err_pd < 1e-10 and err_pp < 1e-10

# Whole cluster, kinetic energy only: a pure two-centre operator
cluster = [('Ti', 0 * Z)] + [('O', R * n) for n in SITES]
kin = kinetic(cluster)
coupling = kin[5:, :5]
V_gauss = L.T @ coupling
expected = np.array([np.sqrt(3) * g_sigma if k in EG else 2 * g_pi
                     for k in range(5)])
assert np.allclose(V_gauss, np.diag(expected), atol=1e-10)
# nothing of H|d> is left outside L
assert np.allclose(coupling, L @ V_gauss, atol=1e-10)

# Ligand energies, trans pairs included
lig = kin[5:, 5:]
e_site = lig[0, 0]
T_gauss = pp_s - pp_p
E_L = np.diag(L.T @ lig @ L)
assert np.allclose(lig @ L, L * E_L, atol=1e-10)
shift_eg = E_L[EG] - e_site + trans_s
shift_t2g = E_L[T2G] - e_site + trans_p
assert np.allclose(shift_eg, T_gauss, atol=1e-10)
assert np.allclose(shift_t2g, -T_gauss, atol=1e-10)

# Add attraction by all seven nuclei: three-centre terms appear
full = kin + molecule(cluster).intor('int1e_nuc')
V_full = np.diag(L.T @ full[5:, :5])
last = 5 + 3 * 5  # first p orbital of the ligand at -z
f_sigma, f_pi = full[last + 2, 2], full[last, 3]
assert np.allclose(V_full[EG] / f_sigma, np.sqrt(3), atol=1e-7)
assert np.allclose(V_full[T2G] / f_pi, 2, atol=1e-7)
# adjacent ligands at +x and +y: sigma-type and pi-type hopping
px_x, py_x, px_y, py_y = 5, 6, 11, 12
ratio_two = kin[py_x, px_y] / kin[px_x, py_y]
ratio_three = full[py_x, px_y] / full[px_x, py_y]
assert abs(ratio_two - 1) < 1e-8
assert abs(ratio_three - 1) > 1e-3

# ---- Worked example: round model parameters in eV ----
e_d, e_p = 3.0, 0.0
pd_sigma, pd_pi, pp_sigma, pp_pi = -1.5, 0.7, 0.6, -0.15


def cluster_matrix(s, p):
    h = np.diag([e_d] * 5 + [e_p] * 18)
    for i, a in enumerate(SITES):
        rows = slice(5 + 3 * i, 8 + 3 * i)
        h[rows, :5] = pd_block(-a, pd_sigma, pd_pi)
        h[:5, rows] = h[rows, :5].T
        for j, b in enumerate(SITES):
            if abs(a @ b) < 1e-12:  # adjacent ligands only
                cols = slice(5 + 3 * j, 8 + 3 * j)
                h[rows, cols] = pp_block((b - a) / np.sqrt(2), s, p)
    return h


def two_level(e_lig, v):
    half = (e_d - e_lig) / 2
    root = np.hypot(half, v)
    mid = (e_d + e_lig) / 2
    return mid - root, mid + root, (1 + half / root) / 2


V_eg, V_t2g = np.sqrt(3) * pd_sigma, 2 * pd_pi
results = {}
for name, s, p in [('with', pp_sigma, pp_pi), ('without', 0.0, 0.0)]:
    h = cluster_matrix(s, p)
    energy, vectors = np.linalg.eigh(h)
    d_weight = np.sum(vectors[:5] ** 2, axis=0)
    mixed = d_weight > 1e-8
    levels, weights = energy[mixed], d_weight[mixed]
    eg = two_level(e_p + (s - p), V_eg)
    t2g = two_level(e_p - (s - p), V_t2g)
    model = sorted([eg[0], eg[1]] * 2 + [t2g[0], t2g[1]] * 3)
    assert len(levels) == 10 and np.allclose(levels, model, atol=1e-10)
    # top five: three t2g antibonding, then two eg antibonding
    assert np.allclose(weights[5:], [t2g[2]] * 3 + [eg[2]] * 2, atol=1e-9)
    results[name] = (levels, weights, h)

lev, wt, h_all = results['with']
lev0 = results['without'][0]
split, split0 = lev[9] - lev[5], lev0[9] - lev0[5]
assert lev[9] > lev0[9] and lev[5] < lev0[5]
V_num = np.diag(L.T @ h_all[5:, :5])
E_num = np.diag(L.T @ h_all[5:, 5:] @ L)

print("GAUSSIAN TESTS (dimensionless ratios)")
print(f"V_eg/pd_sigma, kinetic operator   {V_gauss[4, 4] / g_sigma:.6f}")
print(f"V_t2g/pd_pi, kinetic operator     {V_gauss[0, 0] / g_pi:.6f}")
print(f"V_eg/pd_sigma, with nuclei        {V_full[4] / f_sigma:.6f}")
print(f"V_t2g/pd_pi, with nuclei          {V_full[0] / f_pi:.6f}")
print(f"eg ligand shift/T_pp, no trans    {shift_eg[0] / T_gauss:.6f}")
print(f"t2g ligand shift/T_pp, no trans   {shift_t2g[0] / T_gauss:.6f}")
print(f"pi/sigma-type hopping, kinetic    {ratio_two:.4f}")
print(f"pi/sigma-type hopping, nuclei     {ratio_three:.4f}")
print("MODEL INPUT")
print(f"e_d - e_p                         {e_d - e_p:.2f} eV")
print(f"pd_sigma                          {pd_sigma:.2f} eV")
print(f"pd_pi                             {pd_pi:.2f} eV")
print(f"pp_sigma                          {pp_sigma:.2f} eV")
print(f"pp_pi                             {pp_pi:.2f} eV")
print("MODEL RESULTS (energies from e_p = 0)")
print(f"T_pp                              {pp_sigma - pp_pi:.3f} eV")
print(f"V_eg                              {V_num[4]:.3f} eV")
print(f"V_t2g                             {V_num[0]:.3f} eV")
print(f"ligand eg energy                  {E_num[4]:.3f} eV")
print(f"ligand t2g energy                 {E_num[0]:.3f} eV")
print(f"ligand splitting eg - t2g         {E_num[4] - E_num[0]:.3f} eV")
e_bond_eg = two_level(E_num[4], V_num[4])[0]
e_bond_t2g = two_level(E_num[0], V_num[0])[0]
print(f"bonding eg level                  {e_bond_eg:.3f} eV")
print(f"bonding t2g level                 {e_bond_t2g:.3f} eV")
print(f"antibonding eg level              {lev[9]:.3f} eV")
print(f"antibonding t2g level             {lev[5]:.3f} eV")
print(f"d weight, antibonding eg          {wt[9]:.3f}")
print(f"d weight, antibonding t2g         {wt[5]:.3f}")
print(f"covalent splitting                {split:.3f} eV")
print(f"antibonding eg, no pp hopping     {lev0[9]:.3f} eV")
print(f"antibonding t2g, no pp hopping    {lev0[5]:.3f} eV")
print(f"covalent splitting, no pp hopping {split0:.3f} eV")
print("all good")
```

It prints:

```
GAUSSIAN TESTS (dimensionless ratios)
V_eg/pd_sigma, kinetic operator   1.732051
V_t2g/pd_pi, kinetic operator     2.000000
V_eg/pd_sigma, with nuclei        1.732051
V_t2g/pd_pi, with nuclei          2.000000
eg ligand shift/T_pp, no trans    1.000000
t2g ligand shift/T_pp, no trans   -1.000000
pi/sigma-type hopping, kinetic    1.0000
pi/sigma-type hopping, nuclei     0.7530
MODEL INPUT
e_d - e_p                         3.00 eV
pd_sigma                          -1.50 eV
pd_pi                             0.70 eV
pp_sigma                          0.60 eV
pp_pi                             -0.15 eV
MODEL RESULTS (energies from e_p = 0)
T_pp                              0.750 eV
V_eg                              -2.598 eV
V_t2g                             1.400 eV
ligand eg energy                  0.750 eV
ligand t2g energy                 -0.750 eV
ligand splitting eg - t2g         1.500 eV
bonding eg level                  -0.956 eV
bonding t2g level                 -1.215 eV
antibonding eg level              4.706 eV
antibonding t2g level             3.465 eV
d weight, antibonding eg          0.699
d weight, antibonding t2g         0.901
covalent splitting                1.241 eV
antibonding eg, no pp hopping     4.500 eV
antibonding t2g, no pp hopping    3.552 eV
covalent splitting, no pp hopping 0.948 eV
all good
```
